# What field halves the permittivity of a soft-mode dielectric film?

## Question

I am working on an exercise about field tuning of high-permittivity films. The film has relative permittivity 300 at zero field and a "quartic Landau force coefficient" of $8\times10^9$ in SI units. I am to find that about 0.63 MV/cm halves the differential permittivity.

I wrote $E=aP+bP^3$ and differentiated to get $dE/dP=a+3bP^2$. Then I put $P=E/a$ into the second term and asked when it equals the first. That gives 0.47 MV/cm. If I take the coefficient to multiply $P^4$ in the energy instead, I move even further away from 0.63.

Where is the mistake? And would the answer still hold for a film a few tens of nanometres thick, or for one placed on oxidized silicon as part of a gate stack?

## Answer

Your force law and its derivative are right. The mistake is the substitution $P=E/a$: it uses the linear response at a field where the response is no longer linear. Find the polarization at halving first, and put it into the full force law afterwards.

### The model and its conventions

Let $P$ be the polarization along the field $E$, in a uniform film that is paraelectric and free of mechanical constraint. The free energy per volume at fixed temperature, cut off after the fourth-order term, is

$$F=\frac a2P^2+\frac b4P^4-EP,\qquad a>0,\quad b>0.$$

In equilibrium $\partial F/\partial P=0$, so

$$E=aP+bP^3 .$$

The term is quartic in the energy and cubic in the force. A *force* coefficient multiplies $P^3$, so $b=8\times10^9\ \mathrm{V\,m^5\,C^{-3}}$. If the given number multiplied $P^4$ in $F$, the force would be four times larger, $4bP^3$. The halving field varies as $b^{-1/2}$, as shown below, so it would drop by a factor of two, to 0.31 MV/cm.

The differential permittivity is the response to a small extra field on top of the bias:

$$k(E)=\frac1{\varepsilon_0}\frac{dP}{dE}.$$

This leaves out the vacuum contribution, which is 1 beside 300; I return to it below. At zero field $dP/dE=1/a$, so with $k=300$

$$a=\frac1{\varepsilon_0k}=3.765\times10^8\ \mathrm{V\,m\,C^{-1}}.$$

### The halving field

Differentiating the force law gives

$$\frac{dE}{dP}=a+3bP^2 .$$

This is positive for every $P$, so each field has one polarization. Inverting the slope,

$$k(E)=\frac{1}{\varepsilon_0(a+3bP^2)}=\frac{k}{1+3bP^2/a}.$$

The permittivity is halved when the denominator equals 2:

$$3bP_h^2=a\quad\Longrightarrow\quad P_h=\sqrt{\frac{a}{3b}} .$$

Now return to the full force law. Since $bP_h^2=a/3$,

$$E_h=P_h\,(a+bP_h^2)=P_h\left(a+\frac a3\right)=\frac43\,aP_h=\frac43\,\frac{a^{3/2}}{\sqrt{3b}} .$$

With the numbers,

$$P_h=\sqrt{\frac{3.765\times10^8}{3\times8\times10^9}}\ \mathrm{C/m^2}=0.1252\ \mathrm{C/m^2},$$

or 12.5 µC/cm², and

$$E_h=\frac43\,(3.765\times10^8)(0.1252)\ \mathrm{V/m}=6.29\times10^7\ \mathrm{V/m}=0.63\ \mathrm{MV/cm}.$$

Solving the force law numerically for $P(E)$, differentiating, and searching for half the zero-field slope gives the same 0.6287 MV/cm as the formula.

### What the shortcut did

With $P=E/a$, the condition $3bP^2=a$ becomes

$$E=a\sqrt{\frac a{3b}}=aP_h=\frac34E_h=0.47\ \mathrm{MV/cm}.$$

You found the right polarization but counted only the linear part of the field needed to produce it. The cubic part supplies the remaining quarter of $E_h$. At 0.47 MV/cm the actual polarization is below $E/a$, and the permittivity is still 180.

The substitution is sound at weak field, where it gives

$$\frac{k}{k(E)}-1\simeq\frac{3bE^2}{a^3},\qquad E\ll aP_h .$$

In the opposite limit, $bP^2\gg a$, the cubic force dominates, $P\simeq(E/b)^{1/3}$, and

$$k(E)\simeq\frac1{3\varepsilon_0bP^2}=\frac{1}{3\varepsilon_0\,b^{1/3}E^{2/3}} .$$

The zero-field permittivity has then dropped out. Halving lies between the limits, since $bP_h^2/a=1/3$, so neither replaces the full calculation.

### Other reductions, and another permittivity

For a reduction by a factor $n$, set $1+3bP_n^2/a=n$. Then

$$P_n=\sqrt{\frac{(n-1)a}{3b}},\qquad E_n=aP_n\left(1+\frac{n-1}{3}\right)=\frac{n+2}{3}\,aP_n .$$

This gives 0.26 MV/cm for a permittivity of 240, 0.63 MV/cm for 150 and 1.11 MV/cm for 100.

Check also which permittivity is meant. The ratio $P/(\varepsilon_0E)$, which measures total stored charge, is at $E_h$

$$\frac{P_h}{\varepsilon_0E_h}=\frac{3}{4\varepsilon_0a}=\frac34k=225 .$$

Halving that ratio requires $a+bP^2=2a$, hence $P=\sqrt{a/b}$ and $E=2a\sqrt{a/b}$, which is about 2.6 times $E_h$. A small ac signal on a dc bias measures the differential quantity, provided the polarization follows the signal.

### What the bias does to the vibration frequency

Give the polarization an inertia $\mu$, ignore damping, and hold the field fixed:

$$\mu\ddot P=E-aP-bP^3 .$$

Write $P=P_0+p$, where $P_0$ is the equilibrium value and $p$ is small. The constant terms cancel, and to first order in $p$

$$\mu\ddot p=-(a+3bP_0^2)\,p,\qquad \omega^2=\frac{a+3bP_0^2}{\mu}.$$

The same stiffness sets the permittivity, so $\omega^2k(E)$ stays constant as the bias changes. Halving the permittivity raises the mode frequency by $\sqrt2$. A mode at roughly 2.7 THz without bias would move to 3.8 THz. Integrating the nonlinear equation of motion from a small displacement gives a ratio of 1.4142. This uses the $b$ of a mechanically free film. In a real crystal the strain cannot follow a terahertz vibration, and electrostriction makes the biased mode somewhat stiffer than the static permittivity implies. With rough strontium titanate constants ($Q_{11}=0.046$, $Q_{12}=-0.0135\ \mathrm{m^4/C^2}$, $s_{11}=3.5$, $s_{12}=-0.85\ \mathrm{TPa^{-1}}$) the ratio becomes 1.45 and the mode moves to about 3.9 THz.

### A thin film between metal electrodes

Inside the film, the local halving field is unchanged as long as $k$ and $b$ are. The quantity you control, however, is the voltage, and part of it can drop at the electrode interfaces. Represent them by a fixed capacitance per area $C_i$ in series with a film of thickness $t$, and give the interfaces no thickness of their own. The charge per area is $P$ in the present approximation, so

$$V=t(aP+bP^3)+\frac P{C_i},\qquad \frac Vt=a'P+bP^3,\qquad a'=a+\frac1{C_it}.$$

This is the old force law with a larger linear coefficient. The stack capacitance per area, $C=dP/dV$, obeys

$$\frac1C=t\,(a'+3bP^2),$$

so it is halved when $3bP^2=a'$. Repeating the algebra with $a'$ in place of $a$,

$$\left(\frac Vt\right)_h=\frac43\frac{a'^{3/2}}{\sqrt{3b}}=r^{3/2}E_h,\qquad r=\frac{a'}a=1+\frac{\varepsilon_0k}{C_it}.$$

The apparent zero-bias permittivity is $k/r$. For a rough $C_i=50\ \mathrm{µF/cm^2}$, the length $\varepsilon_0k/C_i$ is 5.3 nm. At 30 nm,

$$r=1+\frac{5.313}{30}=1.177,\qquad r^{3/2}E_h=1.277\times0.6287=0.80\ \mathrm{MV/cm}.$$

With $k$, $b$ and $C_i$ held fixed, the results are:

| $t$ (nm) | apparent $k$ | $V/t$ (MV/cm) | field in film (MV/cm) |
|---:|---:|---:|---:|
| 10 | 196 | 1.19 | 0.88 |
| 30 | 255 | 0.80 | 0.71 |
| 100 | 285 | 0.68 | 0.65 |

The film field in the last column exceeds 0.63 MV/cm because the interface capacitance does not tune in this model. To halve the capacitance of the whole stack, the film must be driven past its own halving point.

### On oxidized silicon

Here the obstacle is the oxide. Without charge at the boundary between the layers, the displacement is continuous. The displacement in the film is close to $P$, so an SiO₂ layer with permittivity 3.9 would carry

$$E_{\rm ox}=\frac{P_h}{3.9\,\varepsilon_0}=36\ \mathrm{MV/cm},$$

against a rough breakdown field of 10 MV/cm. The silicon would also have to supply a sheet charge $P_h/q=7.8\times10^{13}\ \mathrm{cm^{-2}}$.

At the oxide's breakdown field the polarization is smaller than $P_h$ by the factor $10/36.3$. Since $3bP^2/a=(P/P_h)^2$,

$$k(E)=\frac{300}{1+(10/36.3)^2}=279 .$$

The film field is then 0.13 MV/cm. Under these assumptions the oxide fails after about 7% of tuning of the film itself (the series stack tunes less, about 2% for 30 nm of film on 1 nm of oxide and 0.5% on 5 nm, leaving the silicon out), and making it thinner does not help unless its breakdown field rises. Halving the film's permittivity at 0.63 MV/cm is therefore out of reach in such a gate stack.

### How far the model can be trusted

The given numbers are in the rough range of strontium titanate near room temperature. Real capacitors break the assumption of a uniform film right up to the electrodes; for the rough interface capacitance above, that moves the nominal field at 30 nm from 0.63 to 0.80 MV/cm, or 28%. The other corrections below are each taken alone, with rough material inputs.

**Vacuum term.** If 300 is the full relative permittivity, then $a=1/(299\,\varepsilon_0)$, and the polarization part must fall from 299 to 149. The halving field becomes 0.635 MV/cm, a change of 1%.

**Higher order.** Add a force $gP^5$ and suppose, for illustration, that it is one tenth of $bP^3$ at $P_h$. The stiffness gains $5gP^4$, so halving comes at a smaller polarization, and the field falls to 0.58 MV/cm.

**Temperature.** Suppose $a\propto T-T_0$ (the Curie–Weiss law) with $T_0=35$ K and constant $b$. Going from 300 K to 358.15 K (85 °C) multiplies $a$ by $323.15/265=1.22$. The zero-field permittivity falls to 246, and the field that halves *that* value is $1.22^{3/2}E_h=0.85$ MV/cm.

**Substrate clamping.** Let the substrate fix both in-plane strains at $u$, measured from the free unpolarized film, with no stress on the top surface. The equal in-plane stresses $\sigma$ satisfy $(s_{11}+s_{12})\sigma+Q_{12}P^2=u$, where $s_{11},s_{12}$ are compliances and $Q_{12}$ is the electrostriction coefficient. The elastic energy per volume is

$$(s_{11}+s_{12})\sigma^2=\frac{(u-Q_{12}P^2)^2}{s_{11}+s_{12}} .$$

Its derivative with respect to $P$ adds to the force law:

$$\Delta a=-\frac{4uQ_{12}}{s_{11}+s_{12}},\qquad \Delta b=\frac{4Q_{12}^2}{s_{11}+s_{12}} .$$

For $u=0.1\%$ (tension), $Q_{12}=-0.0135\ \mathrm{m^4/C^2}$ and $s_{11}+s_{12}=2.65\ \mathrm{TPa^{-1}}$, $a$ rises by 5.4% and $b$ by 3.4%. The halving field becomes 0.67 MV/cm. Compression reverses the sign of $\Delta a$. The shift of $a$ is linear in $u$, and 0.1% is a small misfit: the same formulas give 0.83 MV/cm at $u=+0.4\%$, 1.18 MV/cm at $+1\%$ and 0.19 MV/cm at $-1\%$, and at $-1.7\%$ only 8% of $a$ is left.

**Breakdown.** A rough film breakdown field of 1.5 MV/cm is 2.4 times $E_h$. With the same breakdown field, the margin is smaller for the 10 nm stack, whose film reaches 0.88 MV/cm.

**Leakage.** An electron at distance $x$ from the electrode has energy $-q^2/(16\pi\varepsilon x)-qEx$ relative to the barrier top without field, where $\varepsilon$ is the optical permittivity. The maximum lies where $q/(16\pi\varepsilon x^2)=E$. There the two terms are equal, and the barrier is lowered by

$$\Delta\phi=2qEx=\sqrt{\frac{q^3E}{4\pi\varepsilon}}=0.13\ \mathrm{eV}$$

for $\varepsilon=5.5\,\varepsilon_0$ and $E=E_h$. If no electron is scattered back to the electrode, the current over the barrier is the flux $2q\int v_x e^{-W/k_BT}\,d^3p/h^3$ of electrons with enough forward energy, where $W$ is the energy above the Fermi level. The transverse momenta give $2\pi mk_BT$ and the forward one gives $k_BT\,e^{-(\phi-\Delta\phi)/k_BT}$, so

$$J=\frac{4\pi qm(k_BT)^2}{h^3}\,e^{-(\phi-\Delta\phi)/k_BT}.$$

For the free-electron mass and $\phi=1$ eV this is about $2\times10^{-8}\ \mathrm{A/cm^2}$ at 300 K and $8\times10^{-6}\ \mathrm{A/cm^2}$ at 358 K, with the field held at $E_h$. These values are uncertain by more than an order of magnitude, because the barrier height enters exponentially: a change of 0.1 eV alters $J$ by a factor of 48 at 300 K and 26 at 358 K. The estimate also leaves out the voltage across the interfaces, $P_h/C_i=0.25$ V for both together with the rough $C_i$ above, which can shift the barrier by a similar amount.

**Tunnelling.** Without image lowering, an electron at the Fermi level meets a triangular barrier of length $\phi/(qE_h)=15.9$ nm. The semiclassical transmission is $e^{-S}$ with

$$S=\frac2\hbar\int_0^{\phi/qE_h}\!\!\sqrt{2m(\phi-qE_hx)}\,dx=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar qE_h}=109,$$

so direct tunnelling from the Fermi level is negligible beside the current over the barrier. This estimate needs a film thicker than 15.9 nm. It leaves out tunnelling through defects, and also tunnelling by thermally excited electrons just below the barrier top, which can add a current comparable with the one over the barrier.

For the inputs chosen here, with a misfit of only 0.1%, temperature and the interfaces of thin films move the answer most. Both act through the linear coefficient, $a$ for the film or $a'$ for the stack, and the halving field varies as its power $3/2$ at fixed $b$. Misfit strain also acts mainly through $a$, and at $+0.5\%$ (0.89 MV/cm) it already outweighs both the heating to 85 °C and the interfaces at 30 nm.

## Computed results

```
Zero-field relative permittivity (given): 300
Cubic force coefficient b (given): 8e+09 V m^5/C^3
Linear force coefficient a: 3.765e+08 V m/C
Polarization at halving: 12.52 uC/cm2
Halving field, formula: 0.6287 MV/cm
Halving field, numerical: 0.6287 MV/cm
Halving field, converted: 6.287e+07 V/m
Field for permittivity 240: 0.2554 MV/cm
Field for permittivity 150: 0.6287 MV/cm
Field for permittivity 100: 1.111 MV/cm
Halving field from shortcut P=E/a: 0.4715 MV/cm
True permittivity at that field: 179.8
Halving field if F held b*P^4: 0.3143 MV/cm
Soft-mode frequency, no bias (rough): 2.7 THz
Soft-mode frequency ratio at halving: 1.4142
Soft-mode frequency at halving: 3.8 THz
Interface capacitance (rough): 50 uF/cm2
Length eps0*k/C_i: 5.313 nm
10 nm stack: apparent k 196, V/t 1.191 MV/cm, V 1.19 V, film 0.881 MV/cm
30 nm stack: apparent k 255, V/t 0.803 MV/cm, V 2.41 V, film 0.712 MV/cm
100 nm stack: apparent k 285, V/t 0.679 MV/cm, V 6.79 V, film 0.654 MV/cm
SiO2 relative permittivity (rough): 3.9
SiO2 breakdown field (rough): 10 MV/cm
SiO2 field needed for halving: 36.3 MV/cm
Sheet charge needed for halving: 7.82e+13 cm^-2
Film field at SiO2 breakdown: 0.133 MV/cm
Film permittivity at SiO2 breakdown: 279
Halving field with vacuum term kept: 0.635 MV/cm
P^5 force coefficient (illustrative): 5.1e+10 V m^9/C^5
Halving field with P^5 force: 0.5799 MV/cm
Curie-Weiss temperature (rough): 35 K
Reference temperature: 300 K
Hot operating temperature: 358.15 K
Zero-field permittivity when hot: 246
Halving field when hot: 0.847 MV/cm
Compliance sum s11+s12 (rough): 2.65 1/TPa
Electrostriction Q12 (rough): -0.0135 m^4/C^2
Tensile misfit strain (chosen): 0.1 %
Clamping change of a: 5.4 %
Clamping change of b: 3.4 %
Halving field when clamped: 0.669 MV/cm
Film breakdown field (rough): 1.5 MV/cm
Breakdown field / halving field: 2.4
Electrode barrier (rough): 1 eV
Optical relative permittivity (rough): 5.5
Image-force barrier lowering: 0.128 eV
Thermionic leakage at 300 K: 2.5e-08 A/cm2
Thermionic leakage at 358 K: 8.3e-06 A/cm2
Tunnelling distance at halving: 15.9 nm
Tunnelling exponent, free mass: 109
```
